# Why Cartesian displacements falsely broaden vibronic spectra when bonds rotate: verification in Python

```python
# Result under test: when a bond of length r0 rotates rigidly by theta0 between
# two electronic states, Cartesian projection assigns the stretch a false
# reorganization energy 2*k*r0^2*sin(theta0/2)^4. Curvilinear projection gives
# no stretch displacement and the bend energy kappa*theta0^2/2.
# Model: mass m on a fixed pivot, moving in a plane,
# V = k*(r-r0)^2/2 + kappa*(theta-theta_e)^2/2, theta_e = 0 or theta0.
# Energies are in eV, lengths in angstrom, angles in radians internally.
# There is one mass, so mass factors cancel in projected lengths.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import poisson

mass, r0, k, kappa = 1.0, 1.1, 30.0, 1.0
theta0 = np.radians(60.0)
hbar2_m = const.hbar**2 / (mass * const.atomic_mass * 1e-20) / const.e
w_s = np.sqrt(hbar2_m * k)
w_b = np.sqrt(hbar2_m * kappa) / r0


def point(r, t):
    return np.array([r * np.cos(t), r * np.sin(t)])


def polar(x):
    return np.array([np.hypot(x[0], x[1]), np.arctan2(x[1], x[0])])


def energy(x, theta_e):
    r, t = polar(x)
    return 0.5 * k * (r - r0)**2 + 0.5 * kappa * (t - theta_e)**2


def jacobian(f, x, h=1e-5):
    cols = []
    for step in np.eye(len(x)) * h:
        cols.append((np.asarray(f(x + step)) - np.asarray(f(x - step))) / (2 * h))
    return np.array(cols).T


def hessian(f, x, h=1e-3):
    e = np.eye(len(x)) * h
    return np.array([[(f(x + a + b) - f(x + a - b) - f(x - a + b)
                       + f(x - a - b)) / (4 * h * h) for b in e] for a in e])


def modes(theta_e):
    """Force constants, orthonormal modes (stretch, bend), ds/dQ and Hessian."""
    x = point(r0, theta_e)
    hess = hessian(lambda y: energy(y, theta_e), x)
    val, vec = np.linalg.eigh(hess)
    val, vec = val[::-1], vec[:, ::-1]
    b_matrix = jacobian(polar, x)
    vec = vec * np.sign(np.diag(b_matrix @ vec))
    return val, vec, b_matrix @ vec, hess


def curvilinear(coords, x_i, x_f, vec):
    b = jacobian(coords, x_i)
    ds = np.asarray(coords(x_f)) - np.asarray(coords(x_i))
    return vec.T @ b.T @ np.linalg.solve(b @ b.T, ds)


# Projections from numerical derivatives
x_i, x_f = point(r0, 0.0), point(r0, theta0)
force_i, vec_i, l_i, hess_i = modes(0.0)
force_f, vec_f, l_f, hess_f = modes(theta0)
assert np.allclose(np.sqrt(hbar2_m * force_i), [w_s, w_b], rtol=1e-4)
d_cart = vec_i.T @ (x_f - x_i)
lam_cart = 0.5 * force_i * d_cart**2
lam_s_formula = 2 * k * r0**2 * np.sin(theta0 / 2)**4
lam_b_cart_formula = 0.5 * kappa * np.sin(theta0)**2
assert np.allclose(lam_cart, [lam_s_formula, lam_b_cart_formula], rtol=1e-3)
d_curv = curvilinear(polar, x_i, x_f, vec_i)
lam_curv = 0.5 * force_i * d_curv**2
lam_b = 0.5 * kappa * theta0**2
assert np.allclose(d_curv, [0, r0 * theta0], atol=1e-4)
assert np.allclose(lam_curv, [0, lam_b], atol=1e-4)
rotation = np.array([[np.cos(theta0), -np.sin(theta0)],
                     [np.sin(theta0), np.cos(theta0)]])
assert np.allclose(vec_i.T @ vec_f, rotation, atol=1e-4)
assert np.allclose(np.linalg.solve(l_i, l_f), np.eye(2), atol=1e-4)

# Coordinate choice: Cartesian coordinates restore the fault; sin(theta) does not
d_xy = curvilinear(lambda x: x, x_i, x_f, vec_i)
d_sine = curvilinear(lambda x: np.array([np.hypot(*x), x[1] / np.hypot(*x)]),
                     x_i, x_f, vec_i)
assert np.allclose(d_xy, d_cart, atol=1e-7)
assert np.allclose(d_sine, [0, r0 * np.sin(theta0)], atol=1e-4)

# True surface at the initial geometry: no force on the stretch
gradient = jacobian(lambda x: energy(x, theta0), x_i)
assert np.allclose(gradient, [0, -kappa * theta0 / r0], atol=1e-6)
true_vertical = energy(x_i, theta0)
cart_vertical = 0.5 * (x_i - x_f) @ hess_f @ (x_i - x_f)
assert abs(cart_vertical - lam_s_formula - lam_b_cart_formula) < 1e-3

# Straightening the path at fixed arc length removes the false energy
arc = r0 * theta0
radius_large = 10 * r0
straight = 0.5 * k * (point(radius_large, arc / radius_large)[0] - radius_large)**2
assert abs(straight / (k * arc**4 / (8 * radius_large**2)) - 1) < 0.01

# Angle at which the false stretch energy overtakes the true bend energy
def excess(t):
    dx = point(r0, t) - x_i
    return 0.5 * force_i[0] * (vec_i[:, 0] @ dx)**2 - 0.5 * kappa * t**2


theta_cross = brentq(excess, 0.05, 1.0)
theta_estimate = 2 * w_b / w_s
assert abs(theta_cross / theta_estimate - 1) < 0.03


def minus_second_derivative(n, h):
    i = np.arange(n)
    diff = i[:, None] - i[None, :]
    safe = np.where(diff == 0, 1, diff)
    mat = np.where(diff == 0, np.pi**2 / 3, 2.0 / safe**2)
    return mat * np.where(diff % 2 == 0, 1.0, -1.0) / h**2


# Poisson law checked by diagonalizing two displaced oscillators
s_s = lam_cart[0] / w_s
s_b_cart = lam_cart[1] / w_b
s_b = lam_curv[1] / w_b
grid = np.arange(-0.7, 1.8, 0.02)
kin = 0.5 * hbar2_m * minus_second_derivative(len(grid), 0.02)
_, start_states = np.linalg.eigh(kin + np.diag(0.5 * k * grid**2))
shift = abs(d_cart[0])
_, end_states = np.linalg.eigh(kin + np.diag(0.5 * k * (grid - shift)**2))
franck_condon = (end_states[:, :16].T @ start_states[:, 0])**2
assert np.allclose(franck_condon, poisson.pmf(np.arange(16), s_s), atol=1e-5)

# Numerical spectrum of the full polar model, including 1/r^2 coupling
r = np.linspace(0.4, 1.8, 71)
h_r = 0.5 * hbar2_m * minus_second_derivative(len(r), r[1] - r[0])
h_r += np.diag(0.5 * k * (r - r0)**2 - hbar2_m / (8 * r**2))
e_r, u_r = np.linalg.eigh(h_r)
n_r = 10
e_r, u_r = e_r[:n_r], u_r[:, :n_r]
inverse_r2 = u_r.T @ (u_r / r[:, None]**2)
theta = np.linspace(theta0 - 2.4, theta0 + 2.4, 97)
kin_theta = 0.5 * hbar2_m * minus_second_derivative(len(theta), theta[1] - theta[0])
common = np.kron(np.diag(e_r), np.eye(len(theta))) + np.kron(inverse_r2, kin_theta)


def polar_states(theta_e):
    v = 0.5 * kappa * (theta - theta_e)**2
    return np.linalg.eigh(common + np.diag(np.tile(v, n_r)))


e_start, v_start = polar_states(0.0)
e_end, v_end = polar_states(theta0)
psi = v_start[:, 0]
assert abs(e_start[0] - e_end[0]) < 1e-6
lines_full = e_end - e_start[0]
weights_full = (v_end.T @ psi)**2


def moments(e, p):
    mean = np.sum(e * p) / np.sum(p)
    return mean, np.sqrt(np.sum((e - mean)**2 * p) / np.sum(p))


mean_full, width_full = moments(lines_full, weights_full)
density = np.sum(psi.reshape(n_r, -1)**2, axis=0)
theta_rms = np.sqrt(density @ theta**2)
assert abs(mean_full - lam_b) < 1e-5
assert abs(width_full - kappa * theta0 * theta_rms) < 1e-5

# Displaced-mode spectra from the two projections
n = np.arange(61)
lines_curv, weights_curv = n * w_b, poisson.pmf(n, s_b)
lines_cart = (n[:, None] * w_s + n[None, :] * w_b).ravel()
weights_cart = np.outer(poisson.pmf(n, s_s), poisson.pmf(n, s_b_cart)).ravel()
mean_curv, width_curv = moments(lines_curv, weights_curv)
mean_cart, width_cart = moments(lines_cart, weights_cart)
assert abs(width_curv - np.sqrt(lam_b * w_b)) < 1e-4
assert abs(width_cart - np.sqrt(lam_s_formula * w_s + lam_b_cart_formula * w_b)) < 1e-3
assert abs(width_curv / width_full - 1) < 0.02
assert width_cart > 5 * width_full
assert abs(weights_full[0] / np.exp(-s_b) - 1) < 0.2

# Cartesian quadratic surfaces with mode mixing: operators against closed form
size = 6
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
one = np.eye(size)
pos = lower + lower.T
mom = lower - lower.T
sig_x, sig_y = np.sqrt(hbar2_m / (2 * w_s)), np.sqrt(hbar2_m / (2 * w_b))
ident = np.eye(size**2)
dx = np.kron(sig_x * pos, one) - (x_f - x_i)[0] * ident
dy = np.kron(one, sig_y * pos) - (x_f - x_i)[1] * ident
h_mix = -0.25 * (w_s * np.kron(mom @ mom, one) + w_b * np.kron(one, mom @ mom))
h_mix += 0.5 * (hess_f[0, 0] * dx @ dx + hess_f[1, 1] * dy @ dy
                + hess_f[0, 1] * (dx @ dy + dy @ dx))
acted = h_mix[:, 0] - 0.5 * (w_s + w_b) * ident[:, 0]
mean_mix = acted[0]
width_mix = np.sqrt(acted @ acted - mean_mix**2)
k_i = np.diag([k, kappa / r0**2])
k_f = rotation @ k_i @ rotation.T
cov = np.diag([sig_x**2, sig_y**2])
delta = np.array([r0 * (np.cos(theta0) - 1), r0 * np.sin(theta0)])
g = -k_f @ delta
ac = (k_f - k_i) @ cov
assert abs(mean_mix - 0.5 * delta @ k_f @ delta - 0.5 * np.trace(ac)) < 2e-3
assert abs(width_mix - np.sqrt(g @ cov @ g + 0.5 * np.trace(ac @ ac))) < 2e-3
assert width_mix > width_cart
soft_share = g[1]**2 * sig_y**2 / width_mix**2
assert soft_share > 0.5

# Broadened line shapes and high-energy tails
broadening, tail_start = 0.03, 1.5
axis = np.arange(-0.5, 14.0, 0.005)


def shape(e, p):
    keep = p > 1e-12
    curve = np.exp(-0.5 * ((axis[:, None] - e[keep]) / broadening)**2) @ p[keep]
    return curve / np.sum(curve)


full_shape = shape(lines_full, weights_full)
overlap_curv = np.minimum(full_shape, shape(lines_curv, weights_curv)).sum()
overlap_cart = np.minimum(full_shape, shape(lines_cart, weights_cart)).sum()
tail_full = weights_full[lines_full > tail_start].sum()
tail_curv = weights_curv[lines_curv > tail_start].sum()
tail_cart = weights_cart[lines_cart > tail_start].sum()
assert overlap_curv > 0.9 and overlap_cart < 0.05
assert tail_full < 0.01 and tail_cart > 0.95

# Twisting in three dimensions; the twist axis is x
def bond(alpha, azimuth):
    return r0 * np.array([np.cos(alpha), np.sin(alpha) * np.cos(azimuth),
                          np.sin(alpha) * np.sin(azimuth)])


def spherical(b):
    return np.array([np.linalg.norm(b), np.arccos(b[0] / np.linalg.norm(b)),
                     np.arctan2(b[2], b[1])])


def turn(b, angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[1, 0, 0], [0, c, -s], [0, s, c]]) @ b


twist = np.radians(90.0)
alpha_twist = np.radians(120.0)
for alpha, phi in [(alpha_twist, twist), (np.pi / 2, theta0)]:
    old = bond(alpha, 0.0)
    new = turn(old, phi)
    linear = jacobian(spherical, old) @ (new - old)
    assert np.allclose(spherical(new) - spherical(old), [0, 0, phi], atol=1e-10)
    assert abs(linear[0] + r0 * np.sin(alpha)**2 * (1 - np.cos(phi))) < 1e-7
    assert abs(linear[1] - np.sin(alpha) * np.cos(alpha) * (np.cos(phi) - 1)) < 1e-7
    if alpha == alpha_twist:
        twist_linear = linear
twist_one = 0.5 * k * twist_linear[0]**2
old_bonds = [bond(a, z) for a in (np.pi - alpha_twist, alpha_twist) for z in (0, np.pi)]
new_bonds = [turn(b, twist) if j < 2 else b for j, b in enumerate(old_bonds)]


def mismatch(beta):
    return sum(np.sum((turn(b, -beta) - a)**2) for a, b in zip(old_bonds, new_bonds))


beta = minimize_scalar(mismatch, bounds=(-1, 2), method="bounded",
                       options={"xatol": 1e-9}).x
assert abs(beta - twist / 2) < 1e-5


def frame_energy(align):
    return sum(0.5 * k * (a @ (turn(b, -align) - a) / r0)**2
               for a, b in zip(old_bonds, new_bonds))


twist_unshared, twist_shared = frame_energy(0.0), frame_energy(beta)
shared_formula = 2 * k * r0**2 * np.sin(alpha_twist)**4 * (1 - np.cos(twist / 2))**2
assert abs(twist_shared - shared_formula) < 1e-4
assert 0 < twist_shared < twist_unshared

print(f"mass: {mass:.1f} u; hbar^2/m: {hbar2_m:.6f} eV angstrom^2")
print(f"bond length r0: {r0:.2f} angstrom; rotation: {np.degrees(theta0):.1f} degree")
print(f"stretch constant k: {k:.1f} eV/angstrom^2")
print(f"bend constant kappa: {kappa:.1f} eV/rad^2")
print(f"stretch quantum: {w_s:.4f} eV; bend quantum: {w_b:.4f} eV")
print(f"Cartesian stretch, bend shifts: {d_cart[0]:.4f}, {d_cart[1]:.4f} angstrom")
print(f"curvilinear stretch shift: {abs(d_curv[0]):.4f} angstrom")
print(f"curvilinear bend shift: {d_curv[1]:.4f} angstrom")
print(f"bend shift using sin(theta): {d_sine[1]:.4f} angstrom")
print(f"Cartesian stretch reorganization energy: {lam_cart[0]:.4f} eV")
print(f"Cartesian bend reorganization energy: {lam_cart[1]:.4f} eV")
print(f"curvilinear bend reorganization energy: {lam_curv[1]:.4f} eV")
print(f"Huang-Rhys factor, Cartesian stretch: {s_s:.3f} (no unit)")
print(f"Huang-Rhys factor, Cartesian bend: {s_b_cart:.3f} (no unit)")
print(f"Huang-Rhys factor, curvilinear bend: {s_b:.3f} (no unit)")
print(f"true final surface at initial geometry: {true_vertical:.4f} eV")
print(f"Cartesian quadratic surface there: {cart_vertical:.4f} eV")
print(f"true bend-direction gradient there: {gradient[1]:.4f} eV/angstrom")
print(f"arc length: {arc:.4f} angstrom; larger radius: {radius_large:.1f} angstrom")
print(f"false stretch energy at larger radius, same arc: {straight:.4f} eV")
print(f"crossover angle, numerical: {np.degrees(theta_cross):.2f} degree")
print(f"crossover angle, 2*w_b/w_s: {np.degrees(theta_estimate):.2f} degree")
for degrees in (10, 20, 30, 45, 60, 90):
    t = np.radians(degrees)
    false = 0.5 * k * (point(r0, t)[0] - r0)**2
    print(f"angle {degrees} degree: false stretch {false:.4f} eV, "
          f"true bend {0.5 * kappa * t**2:.4f} eV")
print(f"initial rms angle, full model: {np.degrees(theta_rms):.3f} degree")
print(f"mean, width, full model: {mean_full:.4f}, {width_full:.4f} eV")
print(f"mean, width, curvilinear: {mean_curv:.4f}, {width_curv:.4f} eV")
print(f"mean, width, Cartesian displaced: {mean_cart:.4f}, {width_cart:.4f} eV")
print(f"mean, width, Cartesian with mixing: {mean_mix:.4f}, {width_mix:.4f} eV")
print(f"mixed variance from force on soft motion: {100 * soft_share:.1f} percent")
print(f"width ratio, Cartesian displaced/full: {width_cart / width_full:.2f} (no unit)")
print(f"width ratio, Cartesian mixed/full: {width_mix / width_full:.2f} (no unit)")
print(f"0-0 fraction, full model: {weights_full[0]:.3e} (no unit)")
print(f"0-0 fraction, curvilinear: {weights_curv[0]:.3e} (no unit)")
print(f"0-0 fraction, Cartesian displaced: {weights_cart[0]:.3e} (no unit)")
print(f"line broadening: {broadening:.3f} eV; tail begins at: {tail_start:.2f} eV")
print(f"shape overlap with full, curvilinear: {overlap_curv:.4f} (no unit)")
print(f"shape overlap with full, Cartesian: {overlap_cart:.3e} (no unit)")
print(f"tail fraction, full model: {tail_full:.3e} (no unit)")
print(f"tail fraction, curvilinear: {tail_curv:.3e} (no unit)")
print(f"tail fraction, Cartesian displaced: {tail_cart:.5f} (no unit)")
print(f"twist: {np.degrees(twist):.1f} degree; "
      f"bond-axis angle: {np.degrees(alpha_twist):.1f} degree")
print(f"linear stretch of one twisted bond: {twist_linear[0]:.4f} angstrom")
print(f"false valence-angle change: {np.degrees(twist_linear[1]):.2f} degree")
print(f"false stretch energy of one twisted bond: {twist_one:.4f} eV")
print(f"best alignment rotation: {np.degrees(beta):.2f} degree")
print(f"four-bond false stretch energy, one end turned: {twist_unshared:.4f} eV")
print(f"four-bond false stretch energy, twist shared: {twist_shared:.4f} eV")
print("tests ok")
```

Running it gives:

```
mass: 1.0 u; hbar^2/m: 0.004180 eV angstrom^2
bond length r0: 1.10 angstrom; rotation: 60.0 degree
stretch constant k: 30.0 eV/angstrom^2
bend constant kappa: 1.0 eV/rad^2
stretch quantum: 0.3541 eV; bend quantum: 0.0588 eV
Cartesian stretch, bend shifts: -0.5500, 0.9526 angstrom
curvilinear stretch shift: 0.0000 angstrom
curvilinear bend shift: 1.1519 angstrom
bend shift using sin(theta): 0.9526 angstrom
Cartesian stretch reorganization energy: 4.5375 eV
Cartesian bend reorganization energy: 0.3750 eV
curvilinear bend reorganization energy: 0.5483 eV
Huang-Rhys factor, Cartesian stretch: 12.813 (no unit)
Huang-Rhys factor, Cartesian bend: 6.380 (no unit)
Huang-Rhys factor, curvilinear bend: 9.329 (no unit)
true final surface at initial geometry: 0.5483 eV
Cartesian quadratic surface there: 4.9125 eV
true bend-direction gradient there: -0.9520 eV/angstrom
arc length: 1.1519 angstrom; larger radius: 11.0 angstrom
false stretch energy at larger radius, same arc: 0.0545 eV
crossover angle, numerical: 19.20 degree
crossover angle, 2*w_b/w_s: 19.02 degree
angle 10 degree: false stretch 0.0042 eV, true bend 0.0152 eV
angle 20 degree: false stretch 0.0660 eV, true bend 0.0609 eV
angle 30 degree: false stretch 0.3258 eV, true bend 0.1371 eV
angle 45 degree: false stretch 1.5570 eV, true bend 0.3084 eV
angle 60 degree: false stretch 4.5375 eV, true bend 0.5483 eV
angle 90 degree: false stretch 18.1500 eV, true bend 1.2337 eV
initial rms angle, full model: 9.849 degree
mean, width, full model: 0.5483, 0.1800 eV
mean, width, curvilinear: 0.5483, 0.1795 eV
mean, width, Cartesian displaced: 4.9125, 1.2763 eV
mean, width, Cartesian with mixing: 5.2370, 2.8895 eV
mixed variance from force on soft motion: 91.8 percent
width ratio, Cartesian displaced/full: 7.09 (no unit)
width ratio, Cartesian mixed/full: 16.05 (no unit)
0-0 fraction, full model: 9.483e-05 (no unit)
0-0 fraction, curvilinear: 8.881e-05 (no unit)
0-0 fraction, Cartesian displaced: 4.617e-09 (no unit)
line broadening: 0.030 eV; tail begins at: 1.50 eV
shape overlap with full, curvilinear: 0.9980 (no unit)
shape overlap with full, Cartesian: 6.088e-04 (no unit)
tail fraction, full model: 4.856e-06 (no unit)
tail fraction, curvilinear: 5.479e-06 (no unit)
tail fraction, Cartesian displaced: 0.99904 (no unit)
twist: 90.0 degree; bond-axis angle: 120.0 degree
linear stretch of one twisted bond: -0.8250 angstrom
false valence-angle change: 24.81 degree
false stretch energy of one twisted bond: 10.2094 eV
best alignment rotation: 45.00 degree
four-bond false stretch energy, one end turned: 20.4188 eV
four-bond false stretch energy, twist shared: 3.5033 eV
tests ok
```
